**Collective magnetic excitations: reduced hyperfine field and asymmetric lines**

For a blocked uniaxial particle the program examines $B/B_0\simeq1-kT/(2KV)$, where $K$ is the anisotropy constant, $V$ the volume and $B_0$ the hyperfine field without collective excitations. It asserts that the closed form of the one-well average agrees with direct quadrature and that the next terms of its high-barrier expansion are correct. Eigenvalues of a nuclear precession equation coupled to rotational diffusion confirm the averaged line position at $KV/kT=15$ and the collapse of the splitting at $KV/kT=1$. A volume-weighted random sample and numerical integrals test the lognormal distribution of the linear-law shifts $kT/(2KV)$, its moments and its inward tail. A Pareto distribution of volumes serves as a counterexample with an outward tail. In the model example, with a median diameter of 10 nm at 50 K, the median particle's field falls from 50 T to 48.22 T. With magnetization reversal neglected, an isolated line at 8.0 mm/s moves to 7.735 mm/s, with inner and outer half-widths of 0.245 and 0.184 mm/s at half height.

## Numerical verification

```python
"""
Result under test: in a blocked uniaxial particle, fast fluctuations inside
one energy well reduce the magnetic hyperfine field to
    B/B0 = <cos(theta)> = 1 - kT/(2KV) + smaller terms,
and a lognormal spread of volumes V gives Moessbauer lines an inward tail.
Symbols: K anisotropy constant, V volume, a = KV/kT, u = cos(theta),
b = B/B0, delta = kT/(2KV), the linear-law value of 1 - b,
s = standard deviation of ln V,
v0 = line position without the reduction, omega = nuclear precession rate,
tau_n = free diffusion time of the particle moment (unit of time below).
"""
import numpy as np
from scipy.constants import k as k_B
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn
from scipy.stats import norm


def well_average(a):
    """Closed form of <cos(theta)> over one well."""
    root = np.sqrt(a)
    return (1 - np.exp(-a)) / (2 * root * dawsn(root))


def well_average_quadrature(a):
    """Boltzmann average over the hemisphere, from its definition."""
    def weight(t):
        return np.sin(t) * np.exp(-a * np.sin(t) ** 2)
    opts = dict(epsabs=1e-14, epsrel=1e-12, limit=300)
    top = quad(lambda t: np.cos(t) * weight(t), 0, np.pi / 2, **opts)[0]
    return top / quad(weight, 0, np.pi / 2, **opts)[0]


# ---- Well average and its expansion
for a in (0.5, 3.0, 10.0, 40.0, 200.0):
    assert abs(well_average(a) - well_average_quadrature(a)) < 1e-9
a = 200.0
second = (1 - 1 / (2 * a) - well_average_quadrature(a)) * a**2
assert abs(second - (0.5 + 1.25 / a)) < 5e-4
print("KV/kT, exact <cos>, linear law (dimensionless):")
for a in (5.0, 10.0, 20.0, 50.0):
    print(f"  {a:4.0f}  {well_average(a):.5f}  {1 - 1/(2*a):.5f}")


# ---- Nuclear vector precessing about a diffusing moment
def diffusion_operator(a, n):
    """Symmetrized rotational diffusion in the potential -a*u**2."""
    du = 2 / n
    u = -1 + du * (np.arange(n) + 0.5)
    faces = -1 + du * np.arange(1, n)
    hop = 0.5 * (1 - faces**2) / du**2
    ratio = np.exp(0.5 * a * (u[1:] ** 2 - u[:-1] ** 2))
    diagonal = np.zeros(n)
    diagonal[:-1] -= hop * ratio
    diagonal[1:] -= hop / ratio
    return u, np.diag(diagonal) + np.diag(hop, 1) + np.diag(hop, -1)


def slow_modes(a, omega, n=200):
    """Two least damped modes of the transverse nuclear polarization.

    Blocks: I_plus, I_z, I_minus with azimuthal orders 0, 1, 2.
    """
    u, base = diffusion_operator(a, n)
    sine = np.sqrt(1 - u**2)
    azimuthal = np.diag(0.5 / (1 - u**2))
    U, S, Z = np.diag(u), np.diag(sine), np.zeros((n, n))
    matrix = np.block([
        [base + 1j * omega * U, -1j * omega * S, Z],
        [-0.5j * omega * S, base - azimuthal, 0.5j * omega * S],
        [Z, 1j * omega * S, base - 4 * azimuthal - 1j * omega * U]])
    values = np.linalg.eigvals(matrix)
    return values[np.argsort(-values.real)[:2]]


omega = 0.02
blocked = slow_modes(15.0, omega) / omega
line_ratio = np.max(blocked.imag)
# The tolerance covers the finite angular grid.
assert abs(line_ratio - well_average(15.0)) < 1e-3
assert abs(np.min(blocked.imag) + well_average(15.0)) < 1e-3
assert np.max(np.abs(blocked.real)) < 0.02
collapsed = slow_modes(1.0, omega)[0] / omega
assert abs(collapsed) < 0.1
print(f"Precession test, omega*tau_n = {omega} (dimensionless)")
print(f"  KV/kT=15: line/omega = {line_ratio:.4f}, "
      f"well average = {well_average(15.0):.4f}")
print(f"  KV/kT=1: |line position|/omega = {abs(collapsed.imag):.4f}")

reversal = []
for a in (12.0, 16.0):
    spectrum = np.linalg.eigvalsh(diffusion_operator(a, 200)[1])
    reversal.append(-spectrum[-2])
slope = np.log(reversal[0] / reversal[1]) / 4.0
assert 0.8 < slope < 1.0
print(f"  d ln(reversal time)/d(KV/kT), 12 to 16: {slope:.3f}")

# ---- Model parameters
K = 2.0e4
T = 50.0
B0 = 50.0
diameter = 10.0e-9
s = 0.4
linewidth = 0.25
tau0, tau_nuclear = 1e-10, 1e-8
V_median = np.pi * diameter**3 / 6
a_median = K * V_median / (k_B * T)
delta_m = 1 / (2 * a_median)
print(f"K = {K:.1e} J/m^3, T = {T:.0f} K, B0 = {B0:.0f} T")
print(f"Median diameter = {diameter*1e9:.1f} nm, s = {s}")
print(f"Median volume = {V_median:.4e} m^3")
print(f"KV = {K*V_median:.4e} J, kT = {k_B*T:.4e} J")
print(f"Median KV/kT = {a_median:.3f}, delta_m = {delta_m:.5f}")
print("Median particle: T (K), linear field (T), exact field (T):")
for temp in (10.0, 20.0, 50.0):
    a = K * V_median / (k_B * temp)
    print(f"  {temp:3.0f}  {B0*(1 - 1/(2*a)):.3f}"
          f"  {B0*well_average(a):.3f}")

# ---- Number distribution of diameters, weighted by particle volume
rng = np.random.default_rng(7)
number_median = diameter * np.exp(-s**2 / 3)
sizes = number_median * np.exp(s / 3 * rng.standard_normal(1_000_000))
volumes = np.pi * sizes**3 / 6
deltas = k_B * T / (2 * K * volumes)
order = np.argsort(deltas)
sorted_deltas = deltas[order]
cumulative = np.cumsum(volumes[order])
cumulative /= cumulative[-1]
low, mid, high = np.interp(norm.cdf([-1, 0, 1]), cumulative, sorted_deltas)
width_ratio = (high - mid) / (mid - low)
# The tolerances cover sampling noise.
assert abs(mid / delta_m - 1) < 0.01
assert abs(width_ratio / np.exp(s) - 1) < 0.02


def delta_density(d):
    return (np.exp(-np.log(d / delta_m) ** 2 / (2 * s**2))
            / (d * s * np.sqrt(2 * np.pi)))


for left, right in ((0.5, 0.8), (0.8, 1.2), (1.5, 2.5)):
    limits = np.array([left, right]) * delta_m
    counted = np.diff(np.interp(limits, sorted_deltas, cumulative))[0]
    assert abs(counted - quad(delta_density, *limits)[0]) < 0.004
mode = minimize_scalar(lambda d: -delta_density(d), method="bounded",
                       bounds=(0.2 * delta_m, 2 * delta_m),
                       options={"xatol": 1e-10}).x
assert abs(mode / (delta_m * np.exp(-s**2)) - 1) < 1e-4
print(f"Number-median diameter = {number_median*1e9:.3f} nm")
print(f"Inner/outer width ratio: sampled {width_ratio:.3f}, "
      f"exp(s) = {np.exp(s):.3f}")


# ---- Moments of delta, integrated over the volume distribution
def volume_density(x):
    return np.exp(-np.log(x)**2 / (2*s**2)) / (x*s*np.sqrt(2*np.pi))


def moments(density, lower, upper):
    """Mean, standard deviation and skewness of 1/x."""
    def integral(f):
        return quad(lambda x: f(x) * density(x), lower, upper,
                    limit=300, epsabs=1e-11)[0]
    mean = integral(lambda x: 1 / x)
    sd = np.sqrt(integral(lambda x: (1 / x - mean) ** 2))
    return mean, sd, integral(lambda x: (1 / x - mean) ** 3) / sd**3


mean, sd, skew = moments(volume_density, np.exp(-8*s), np.exp(8*s))
growth = np.exp(s**2)
assert abs(mean - np.exp(s**2 / 2)) < 1e-6
assert abs(sd - np.exp(s**2 / 2) * np.sqrt(growth - 1)) < 1e-6
assert abs(skew - (growth + 2) * np.sqrt(growth - 1)) < 1e-4
mean_volume = quad(lambda x: x * volume_density(x),
                   np.exp(-8*s), np.exp(8*s), limit=300)[0]
assert mean > 1 / mean_volume
print(f"delta: mode {mode:.5f}, median {delta_m:.5f}, "
      f"mean {mean*delta_m:.5f}")
print(f"delta: standard deviation {sd*delta_m:.5f}, skewness {skew:.3f}")
print(f"delta of the mean-volume particle = {delta_m/mean_volume:.5f}")

# ---- A volume distribution whose tail points outward instead
pareto_skew = moments(lambda x: 3 * x**-4, 1, np.inf)[2]
q_low, q_mid, q_high = (1 - norm.cdf([-1, 0, 1])) ** (-1 / 3)
harmonic = 2 / (1 / q_low + 1 / q_high)
pareto_ratio = (1/q_low - 1/q_mid) / (1/q_mid - 1/q_high)
assert pareto_skew < 0 and harmonic > q_mid and pareto_ratio < 1
assert 2 / (np.exp(s) + np.exp(-s)) < 1 < width_ratio
print(f"Pareto 3V^-4: skewness {pareto_skew:.3f}, "
      f"inner/outer ratio {pareto_ratio:.3f}")
print(f"  median V {q_mid:.3f}, harmonic mean {harmonic:.3f} (cutoff=1)")

# ---- Static profiles of isolated lines, exact well average, a > a_cut only
a_cut = np.log(tau_nuclear / tau0)
unblocked = norm.cdf(np.log(a_cut / a_median) / s)
near_cut = norm.cdf(np.log((a_cut + np.log(10)) / a_median) / s) - unblocked
print(f"tau0 = {tau0*1e9:.1f} ns, nuclear time = {tau_nuclear*1e9:.0f} ns")
print(f"Blocking cutoff KV/kT = {a_cut:.3f}")
print(f"Unblocked weight = {100*unblocked:.3f} %")
print(f"Weight up to a factor 10 above cutoff time = {100*near_cut:.2f} %")
z = np.linspace(-6, 6, 4001)
a_grid = a_median * np.exp(s * z)
weights = np.where(a_grid > a_cut, norm.pdf(z), 0.0)
weights /= weights.sum()
b_grid = well_average(a_grid)


def line_shape(v0):
    """Peak position and (inner, outer) widths at 1/2 and 1/10 height."""
    half = linewidth / 2

    def profile(v):
        return np.sum(weights * half**2 / ((v - v0*b_grid)**2 + half**2))
    peak = minimize_scalar(lambda v: -profile(v), method="bounded",
                           bounds=(v0 - 0.6, v0 + 0.1),
                           options={"xatol": 1e-9}).x
    widths = []
    for level in (0.5, 0.1):
        def excess(v):
            return profile(v) - level * profile(peak)
        widths += [peak - brentq(excess, peak - 3, peak),
                   brentq(excess, peak, peak + 3) - peak]
    return peak, widths


print(f"Lorentzian full width = {linewidth} mm/s")
print("v0, peak, inner and outer widths at 1/2, then at 1/10 (mm/s):")
asymmetries, full_widths = [], []
for v0 in (8.0, 4.5, 1.0):
    peak, w = line_shape(v0)
    assert peak < v0 and w[0] > w[1] and w[2] > w[3]
    assert w[0] + w[1] > linewidth
    asymmetries.append(w[0] - w[1])
    full_widths.append(w[0] + w[1])
    print(f"  {v0:.1f}  {peak:.4f}  {w[0]:.4f} {w[1]:.4f}"
          f"  {w[2]:.4f} {w[3]:.4f}")
assert asymmetries[0] > asymmetries[1] > asymmetries[2]
assert full_widths[0] > full_widths[1] > full_widths[2]
print("Full widths at half height (mm/s): "
      + ", ".join(f"{w:.4f}" for w in full_widths))
print("ALL CHECKS PASSED")
```

It prints:

```
KV/kT, exact <cos>, linear law (dimensionless):
     5  0.85844  0.90000
    10  0.94268  0.95000
    20  0.97355  0.97500
    50  0.98979  0.99000
Precession test, omega*tau_n = 0.02 (dimensionless)
  KV/kT=15: line/omega = 0.9637, well average = 0.9639
  KV/kT=1: |line position|/omega = 0.0000
  d ln(reversal time)/d(KV/kT), 12 to 16: 0.885
K = 2.0e+04 J/m^3, T = 50 K, B0 = 50 T
Median diameter = 10.0 nm, s = 0.4
Median volume = 5.2360e-25 m^3
KV = 1.0472e-20 J, kT = 6.9032e-22 J
Median KV/kT = 15.170, delta_m = 0.03296
Median particle: T (K), linear field (T), exact field (T):
   10  49.670  49.666
   20  49.341  49.322
   50  48.352  48.219
Number-median diameter = 9.481 nm
Inner/outer width ratio: sampled 1.489, exp(s) = 1.492
delta: mode 0.02809, median 0.03296, mean 0.03571
delta: standard deviation 0.01487, skewness 1.322
delta of the mean-volume particle = 0.03043
Pareto 3V^-4: skewness -0.861, inner/outer ratio 0.596
  median V 1.260, harmonic mean 1.346 (cutoff=1)
tau0 = 0.1 ns, nuclear time = 10 ns
Blocking cutoff KV/kT = 4.605
Unblocked weight = 0.144 %
Weight up to a factor 10 above cutoff time = 2.32 %
Lorentzian full width = 0.25 mm/s
v0, peak, inner and outer widths at 1/2, then at 1/10 (mm/s):
  8.0  7.7354  0.2451 0.1844  0.6304 0.4624
  4.5  4.3434  0.1827 0.1526  0.4840 0.4171
  1.0  0.9612  0.1300 0.1280  0.3819 0.3795
Full widths at half height (mm/s): 0.4295, 0.3353, 0.2580
ALL CHECKS PASSED
```
